**Uncertainty product of the Dirac-Coulomb 1s state**

For a point nucleus of charge $Z$ and $\gamma=\sqrt{1-(Z\alpha_{\rm fs})^2}>\tfrac12$, the result is $\Delta r\,\Delta p=\hbar\sqrt{(2\gamma+1)(\gamma+1)(2-\gamma)/[2\gamma(2\gamma-1)]}$. Here $\alpha_{\rm fs}$ is the fine-structure constant, and $\Delta r$ and $\Delta p$ are the total spreads of the canonical position and momentum. The program asserts that the four-component spinor satisfies the Dirac equation at sample points, and that its moments, found by finite differences and quadrature on a three-dimensional grid, agree with the closed forms at $Z=5$, 80 and 110. A second road integrates the momentum density, with its power-law tail added, and is asserted to agree at $Z=20$, 80, 110 and 118. Further assertions cover the limiting laws near $\gamma=\tfrac12$, the logarithmic growth of the truncated $\langle p^2\rangle$ at $\gamma=\tfrac12$, and its power-law growth at $Z=125$. The output shows the product rising from $1.732\,\hbar$ at $Z=1$ to $16.24\,\hbar$ at $Z=118$, just below the critical value $Z\approx118.68$. At $Z=118$, momenta below $1000\,mc$ supply about 10 percent of $\langle p^2\rangle$.

## Numerical check

```python
"""
Position-momentum uncertainty product of the Dirac-Coulomb 1s state.

Result under test (atomic units, point nucleus, c = 1/alpha_fs):
    <r^2> = (2g+1)(g+1)/(2 Z^2),   <p^2> = Z^2 (2-g)/(g(2g-1)),
    Delta r * Delta p = sqrt((2g+1)(g+1)(2-g)/(2g(2g-1))),  g > 1/2,
where g = gamma = sqrt(1-(Z alpha_fs)^2).  The product diverges as
(3/2)/sqrt(g-1/2) when g approaches 1/2 from above.

Independent roads: (a) the four-component spinor on a three-dimensional
grid, differentiated by finite differences; (b) the momentum density.
Scaled variables: x = Z r and q = p/Z.
"""
import numpy as np
from scipy.constants import fine_structure
from scipy.integrate import quad, simpson
from scipy.special import gamma as gamma_function, spherical_jn

C = 1.0 / fine_structure
Z_CRITICAL = np.sqrt(3.0) / 2.0 * C


def gamma_of(Z):
    return np.sqrt(1.0 - (Z / C) ** 2)


# ---------- derived closed forms ----------
def r2_formula(Z):
    g = gamma_of(Z)
    return (2 * g + 1) * (g + 1) / (2 * Z**2)


def p2_formula(Z):
    g = gamma_of(Z)
    return Z**2 * (2 - g) / (g * (2 * g - 1))


def product_formula(g):
    return np.sqrt((2*g + 1) * (g + 1) * (2 - g) / (2*g * (2*g - 1)))


# ---------- road (a): spinor in Cartesian coordinates ----------
def spinor(pos, Z):
    g = gamma_of(Z)
    x, y, z = pos
    r = np.sqrt(x * x + y * y + z * z)
    G = (Z * r) ** (g - 1) * np.exp(-Z * r)
    a = C * (1 - g) / Z
    return np.array([G + 0j, 0j * G, 1j * a * G * z / r,
                     1j * a * G * (x + 1j * y) / r])


def spinor_gradient(pos, Z):
    """Fourth-order central differences, step proportional to r."""
    h = 1e-3 * np.sqrt((pos**2).sum(axis=0))
    parts = []
    for k in range(3):
        d = np.zeros_like(pos)
        d[k] = h
        near = spinor(pos + d, Z) - spinor(pos - d, Z)
        far = spinor(pos + 2 * d, Z) - spinor(pos - 2 * d, Z)
        parts.append((8 * near - far) / (12 * h))
    return np.array(parts)


PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
ALPHA = [np.kron(PAULI[0], s) for s in PAULI]
BETA = np.diag([1.0, 1.0, -1.0, -1.0])


def dirac_residual(Z):
    """Largest relative |H psi - gamma c^2 psi| at random points."""
    rng = np.random.default_rng(7)
    direction = rng.normal(size=(3, 40))
    direction /= np.sqrt((direction**2).sum(axis=0))
    r = rng.uniform(0.05, 4.0, 40) / Z
    pos = direction * r
    psi, grad = spinor(pos, Z), spinor_gradient(pos, Z)
    h_psi = C**2 * (BETA @ psi) - Z / r * psi
    for k in range(3):
        h_psi = h_psi - 1j * C * (ALPHA[k] @ grad[k])
    error = np.abs(h_psi - gamma_of(Z) * C**2 * psi).max(axis=0)
    return (error / (C**2 * np.abs(psi).max(axis=0))).max()


def grid_moments(Z):
    """Means and second moments of each Cartesian component."""
    dt = 0.1
    t = np.arange(-170.0, 4.0, dt)
    u, wu = np.polynomial.legendre.leggauss(6)
    phi = 2 * np.pi * np.arange(8) / 8
    T, U, P = np.meshgrid(t, u, phi, indexing="ij")
    r = np.exp(T) / Z
    s = np.sqrt(1 - U**2)
    pos = np.array([r * s * np.cos(P), r * s * np.sin(P), r * U])
    weight = r**3 * dt * wu[None, :, None] * 2 * np.pi / 8
    psi, grad = spinor(pos, Z), spinor_gradient(pos, Z)
    density = (np.abs(psi) ** 2).sum(axis=0)
    norm = (weight * density).sum()
    mean_r = np.array([(weight * density * q).sum() for q in pos]) / norm
    mean_p = np.array([(weight * (psi.conj() * (-1j) * d).sum(axis=0)).sum()
                       for d in grad]) / norm
    r2 = np.array([(weight * density * q**2).sum() for q in pos]) / norm
    p2 = np.array([(weight * (np.abs(d) ** 2).sum(axis=0)).sum()
                   for d in grad]) / norm
    inv1 = (weight * density / r).sum() / norm
    inv2 = (weight * density / r / r).sum() / norm
    lower = (weight * (np.abs(psi[2:]) ** 2).sum(axis=0)).sum() / norm
    return mean_r, mean_p, r2, p2, inv1, inv2, lower


small_Z_product = None
previous = 0.0
for Z in (5.0, 80.0, 110.0):
    g = gamma_of(Z)
    assert dirac_residual(Z) < 1e-8
    mean_r, mean_p, r2, p2, inv1, inv2, lower = grid_moments(Z)
    assert np.abs(mean_r).max() * Z < 1e-8
    assert np.abs(mean_p).max() / Z < 1e-8
    assert np.allclose(r2, r2_formula(Z) / 3, rtol=1e-7, atol=0)
    assert np.allclose(p2, p2_formula(Z) / 3, rtol=1e-7, atol=0)
    assert abs(inv1 * g / Z - 1) < 1e-7
    assert abs(inv2 * g * (2 * g - 1) / (2 * Z**2) - 1) < 1e-7
    assert abs(lower - (1 - g) / 2) < 1e-8
    grid_product = np.sqrt(r2.sum() * p2.sum())
    assert abs(grid_product / product_formula(g) - 1) < 1e-7
    assert grid_product > previous
    previous = grid_product
    if Z == 5.0:
        small_Z_product = grid_product

# Leading relativistic correction; the next order is about (Z/C)^2 smaller.
slope = (small_Z_product / np.sqrt(3) - 1) / (5.0 / C) ** 2
assert abs(slope - 17 / 24) < 1e-2


# ---------- road (b): momentum density ----------
def radial_transforms(q, g):
    """Integrals of x^(g+1) exp(-x) j_l(q x) over x for l = 0 and 1."""
    angle, size = np.arctan(q), 1 + q * q
    first = gamma_function(g + 1) * size ** (-(g + 1) / 2)
    t0 = first * np.sin((g + 1) * angle) / q
    t1 = (gamma_function(g) * size ** (-g / 2) * np.sin(g * angle) / q**2
          - first * np.cos((g + 1) * angle) / q)
    return t0, t1


for g in (0.5, 0.8):
    for q in (0.7, 3.0):
        closed = radial_transforms(q, g)
        for l in (0, 1):
            direct = quad(lambda x: x ** (g + 1) * np.exp(-x)
                          * spherical_jn(l, q * x), 0, 60, limit=400)[0]
            assert abs(direct - closed[l]) < 1e-7


def momentum_density(q, g):
    """Radial probability density in q, including the factor q^2."""
    t0, t1 = radial_transforms(q, g)
    norm = 2 ** (2 * g + 1) / gamma_function(2 * g + 1)
    mix = (1 + g) / 2 * t0**2 + (1 - g) / 2 * t1**2
    return 2 / np.pi * norm * q**2 * mix


def truncated_p2(g, log_q_max):
    """Part of <p^2>/Z^2 from momenta below q_max."""
    s = np.linspace(-9.0, log_q_max, 24001)
    q = np.exp(s)
    return simpson(q**3 * momentum_density(q, g), x=s)


def p2_momentum(g):
    """Integral up to exp(40), closed by its power-law tail q^(-2g)."""
    q = np.exp(40.0)
    tail = q**3 * momentum_density(q, g) / (2 * g - 1)
    return truncated_p2(g, 40.0) + tail


def product_momentum(g):
    top = quad(lambda x: x ** (2 * g + 2) * np.exp(-2 * x), 0, 50,
               epsabs=1e-12, limit=300)[0]
    bottom = quad(lambda x: x ** (2 * g) * np.exp(-2 * x), 0, 50,
                  epsabs=1e-12, limit=300)[0]
    return np.sqrt(top / bottom * p2_momentum(g))


for Z in (20.0, 80.0, 110.0, 118.0):
    g = gamma_of(Z)
    s = np.linspace(-9.0, 25.0, 24001)
    q = np.exp(s)
    assert abs(simpson(q * momentum_density(q, g), x=s) - 1) < 1e-7
    assert abs(p2_momentum(g) * Z**2 / p2_formula(Z) - 1) < 1e-7
    assert abs(product_momentum(g) / product_formula(g) - 1) < 1e-7

# Limiting laws, in gamma and in Z, on the momentum road.
excess = 1e-4
limit_coefficient = product_momentum(0.5 + excess) * np.sqrt(excess)
assert abs(limit_coefficient - 1.5) < 1e-3
Z_near = Z_CRITICAL - 0.01
law_in_Z = 1.5 / np.sqrt(np.sqrt(3) / C * (Z_CRITICAL - Z_near))
assert abs(product_momentum(gamma_of(Z_near)) / law_in_Z - 1) < 1e-3

# Divergence at and below gamma = 1/2.
log_growth = (truncated_p2(0.5, 30.0) - truncated_p2(0.5, 20.0)) / 10.0
assert abs(log_growth - 3.0) < 1e-6
g_below = gamma_of(125.0)
power_growth = np.log(truncated_p2(g_below, 40.0)
                      - truncated_p2(g_below, 30.0))
power_growth -= np.log(truncated_p2(g_below, 30.0)
                       - truncated_p2(g_below, 20.0))
assert abs(power_growth / 10.0 - (1 - 2 * g_below)) < 1e-6

# Monotonic growth over the whole allowed range.
dense = product_formula(gamma_of(np.linspace(0.5, Z_CRITICAL - 1e-3, 20000)))
assert np.all(np.diff(dense) > 0)

# ---------- printed numbers ----------
print(f"speed of light c = {C:.6f} a.u.")
print(f"critical Z (gamma = 1/2) = {Z_CRITICAL:.4f}")
print(f"nonrelativistic product sqrt(3) = {np.sqrt(3):.5f} hbar")
print(f"nonrelativistic Cartesian product = {1/np.sqrt(3):.5f} hbar")
print("Table: Z, gamma, Delta r (bohr), Delta p (hbar/bohr),")
print("       Delta r Delta p (hbar), Delta x Delta p_x (hbar)")
for Z in (1, 20, 50, 80, 100, 110, 118):
    g = gamma_of(Z)
    dr, dp = np.sqrt(r2_formula(Z)), np.sqrt(p2_formula(Z))
    print(f"{Z:4d} {g:.6f} {dr:.6f} {dp:.4f} {dr*dp:.5f} {dr*dp/3:.5f}")

_, _, r2, p2, inv1, inv2, lower = grid_moments(80.0)
print("Z = 80 in detail, by quadrature of the spinor:")
print(f"  Z alpha_fs = {80/C:.6f}")
print(f"  lower-component weight = {lower:.6f}")
print(f"  <1/r> = {inv1:.4f} bohr^-1")
print(f"  <1/r^2> = {inv2:.2f} bohr^-2")
print(f"  <r^2> = {r2.sum():.6e} bohr^2")
print(f"  <p^2> = {p2.sum():.2f} (hbar/bohr)^2")
print(f"  product from quadrature = {np.sqrt(r2.sum()*p2.sum()):.5f} hbar")
print(f"  product from closed form = {product_formula(gamma_of(80)):.5f} hbar")

g118 = gamma_of(118.0)
total = p2_formula(118.0) / 118.0**2
share_1 = truncated_p2(g118, np.log(C / 118)) / total
share_1000 = truncated_p2(g118, np.log(1000 * C / 118)) / total
print("Z = 118, close to the limit:")
print(f"  gamma - 1/2 = {g118-0.5:.6f}")
print(f"  limiting law 1.5/sqrt(gamma-1/2) = {1.5/np.sqrt(g118-0.5):.4f} hbar")
print(f"  Delta p/(m c) = {np.sqrt(p2_formula(118.0))/C:.4f}")
print(f"  Z Delta r = {118*np.sqrt(r2_formula(118.0)):.5f} bohr")
print(f"  share of <p^2> from p < m c = {100*share_1:.3f} percent")
print(f"  share of <p^2> from p < 1000 m c = {100*share_1000:.3f} percent")
print(f"limit of Z Delta r at gamma = 1/2: {np.sqrt(1.5):.5f} bohr")
print(f"small-Z coefficient from Z = 5 grid = {slope:.5f}")
print(f"small-Z coefficient 17/24 = {17/24:.5f}")
print(f"product*sqrt(gamma-1/2) at gamma = 0.5001: {limit_coefficient:.5f} hbar")
print(f"product at Z = critical - 0.01: "
      f"{product_formula(gamma_of(Z_near)):.3f} hbar")
print(f"limiting law in Z at the same point: {law_in_Z:.3f} hbar")
print(f"gamma = 1/2: growth of <p^2>/Z^2 per unit ln P = {log_growth:.6f}")
print(f"Z = 125: gamma = {g_below:.6f}")
print(f"Z = 125: growth exponent of truncated <p^2> = {power_growth/10:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
speed of light c = 137.035999 a.u.
critical Z (gamma = 1/2) = 118.6767
nonrelativistic product sqrt(3) = 1.73205 hbar
nonrelativistic Cartesian product = 0.57735 hbar
Table: Z, gamma, Delta r (bohr), Delta p (hbar/bohr),
       Delta r Delta p (hbar), Delta x Delta p_x (hbar)
   1 0.999973 1.732024 1.0001 1.73212 0.57737
  20 0.989292 0.086062 20.4353 1.75869 0.58623
  50 0.931059 0.033247 57.6998 1.91836 0.63945
  80 0.811906 0.019272 122.5281 2.36137 0.78712
 100 0.683730 0.014118 228.8893 3.23138 1.07713
 110 0.596371 0.012027 384.3898 4.62301 1.54100
 118 0.508457 0.010452 1554.0301 16.24323 5.41441
Z = 80 in detail, by quadrature of the spinor:
  Z alpha_fs = 0.583788
  lower-component weight = 0.094047
  <1/r> = 98.5336 bohr^-1
  <1/r^2> = 25272.63 bohr^-2
  <r^2> = 3.714141e-04 bohr^2
  <p^2> = 15013.13 (hbar/bohr)^2
  product from quadrature = 2.36137 hbar
  product from closed form = 2.36137 hbar
Z = 118, close to the limit:
  gamma - 1/2 = 0.008457
  limiting law 1.5/sqrt(gamma-1/2) = 16.3115 hbar
  Delta p/(m c) = 11.3403
  Z Delta r = 1.23337 bohr
  share of <p^2> from p < m c = 0.159 percent
  share of <p^2> from p < 1000 m c = 10.143 percent
limit of Z Delta r at gamma = 1/2: 1.22474 bohr
small-Z coefficient from Z = 5 grid = 0.70918
small-Z coefficient 17/24 = 0.70833
product*sqrt(gamma-1/2) at gamma = 0.5001: 1.49993 hbar
product at Z = critical - 0.01: 133.425 hbar
limiting law in Z at the same point: 133.422 hbar
gamma = 1/2: growth of <p^2>/Z^2 per unit ln P = 3.000000
Z = 125: gamma = 0.409814
Z = 125: growth exponent of truncated <p^2> = 0.180372
ALL CHECKS PASSED
```
